# Helical turn angle from competing interlayer exchange

A stack of ferromagnetic layers can lower its exchange energy by turning its magnetisation through a fixed angle from each layer to the next. The angle follows from two numbers: the coupling $J_1$ between adjacent layers and the coupling $J_2$ between layers two steps apart. This tutorial derives the angle, shows that no other arrangement of the layers has lower energy, and carries the result to finite temperature in molecular-field theory.

## 1. Premises and conventions

**The stack.** Identical magnetic layers are numbered $n=1,\dots,N$ along their common normal, with spacing $d$. The stack is closed into a ring, so layer $N+1$ is layer 1. This removes the end layers from the problem. We take $N\ge5$, so that the two first neighbours and two second neighbours of a layer are four different layers.

**The moments.** Each moment is a classical vector of fixed length, described by its unit vector. At zero temperature all moments of layer $n$ point along the same unit vector $\mathbf s_n$.

**The couplings.** A pair of moments with exchange constant $J$ has energy $-J\,\mathbf s\cdot\mathbf s'$, and each pair is counted once. Positive $J$ therefore favours parallel alignment. Pick one moment and add up its exchange constants:

- $J_0\ge0$ is the sum over all other moments of its own layer.
- $J_1$ is the sum over all moments of one adjacent layer.
- $J_2$ is the sum over all moments of one second-neighbour layer.

The layers above and below contribute equally. Couplings to more distant layers are zero, and so are anisotropy, dipolar coupling, antisymmetric exchange and applied field.

**The energy.** Let $E$ be the total energy divided by the number of moments in one layer. Then

$$E=-\sum_{n=1}^{N}\left[\tfrac12J_0\,\mathbf s_n\cdot\mathbf s_n+J_1\,\mathbf s_n\cdot\mathbf s_{n+1}+J_2\,\mathbf s_n\cdot\mathbf s_{n+2}\right].$$

The factor $\tfrac12$ in the first term is there because both partners of an in-layer pair lie in the same layer, and the sum $J_0$ would otherwise count the pair twice. The interlayer terms need no such factor, because each links layer $n$ to a layer above it and so meets every pair once.

## 2. Energy of a uniform helix

Let the magnetisation turn by the same angle $\phi$ at each step:

$$\mathbf s_n=(\cos n\phi,\ \sin n\phi,\ 0).$$

The ring requires $N\phi$ to be a whole number of full turns. The angle between layers $n$ and $n+p$ is $p\phi$, so

$$\mathbf s_n\cdot\mathbf s_{n+p}=\cos p\phi .$$

Every layer contributes the same amount, and the energy per moment is

$$e(\phi)=\frac EN=-\tfrac12J_0-J_1\cos\phi-J_2\cos2\phi .$$

The helix has wave number $Q=\phi/d$. The Fourier sum of the couplings at this wave number runs over the layer itself and its neighbours on both sides:

$$J(Q)=J_0+2J_1\cos\phi+2J_2\cos2\phi .$$

Comparison of the two lines gives $e=-\tfrac12J(Q)$. The helix of lowest energy is the one with the largest $J(Q)$. Since $J_0$ does not depend on $\phi$, it suffices to maximise the interlayer part

$$j(\phi)=2J_1\cos\phi+2J_2\cos2\phi .$$

This function is even in $\phi$. Right-handed and left-handed helices have the same energy, and we may restrict $\phi$ to the interval from $0$ to $\pi$. The value $\phi=0$ is the ferromagnetic stack, and $\phi=\pi$ is the stack whose layers alternate in direction.

### Why the torque on a single layer does not select the angle

The exchange field on a moment in layer $n$, in energy units, is

$$\mathbf h_n=J_0\mathbf s_n+J_1(\mathbf s_{n+1}+\mathbf s_{n-1})+J_2(\mathbf s_{n+2}+\mathbf s_{n-2}).$$

In a helix the layers $n+p$ and $n-p$ are turned by $+p\phi$ and $-p\phi$ relative to layer $n$. Their components perpendicular to $\mathbf s_n$ cancel, and their parallel components add:

$$\mathbf s_{n+p}+\mathbf s_{n-p}=2\cos(p\phi)\,\mathbf s_n .$$

Hence $\mathbf h_n=J(Q)\,\mathbf s_n$. The field is collinear with the moment for every $\phi$, so each helix is free of torque layer by layer. The angle has to be found by comparing the energies of different helices.

## 3. The turn angle

Differentiate $j$ and use $\sin2\phi=2\sin\phi\cos\phi$:

$$\frac{dj}{d\phi}=-2J_1\sin\phi-4J_2\sin2\phi=-2\sin\phi\,(J_1+4J_2\cos\phi).$$

The derivative vanishes in two ways. Either $\sin\phi=0$, which gives the two collinear stacks, or

$$\boxed{\cos\phi_0=-\frac{J_1}{4J_2}}$$

The second solution is a real angle different from $0$ and $\pi$ if $|J_2|>|J_1|/4$.

To decide which stationary point is the maximum, write $c=\cos\phi$ and $\cos2\phi=2c^2-1$. The interlayer part becomes a quadratic in $c$, and for $J_2\neq0$ we can complete the square:

$$j=4J_2c^2+2J_1c-2J_2=4J_2\left(c+\frac{J_1}{4J_2}\right)^2-2J_2-\frac{J_1^2}{4J_2}.$$

Now let $J_2<0$. The squared term is then zero or negative, and it is zero at $c=-J_1/(4J_2)$. There are two cases.

**Strong second-neighbour coupling, $|J_2|>|J_1|/4$.** The point $c=-J_1/(4J_2)$ lies strictly between $-1$ and $1$. It is the maximum of $j$, with the value

$$\boxed{j(\phi_0)=-2J_2-\frac{J_1^2}{4J_2}}$$

Both terms are positive or zero because $J_2$ is negative.

**Weak second-neighbour coupling, $|J_2|\le|J_1|/4$.** The vertex of the quadratic lies at or beyond an end of the interval $-1\le c\le1$. The largest $j$ in the interval is then at the end nearer to the vertex. For $J_1>0$ this is $c=1$, the ferromagnetic stack, and for $J_1<0$ it is $c=-1$, the alternating stack.

For $J_2>0$ the quadratic is convex in $c$, so its maximum also lies at an end of the interval. A uniform helix with an angle between $0$ and $\pi$ thus needs a negative $J_2$ of sufficient size.

The sign of $J_1$ sets the range of the angle. With $J_2<0$, $\cos\phi_0$ has the sign of $J_1$. A positive $J_1$ gives a turn of less than a quarter circle, and a negative $J_1$ gives a turn of more than a quarter circle.

## 4. Comparison with collinear stacks

At $\phi=0$ and $\phi=\pi$ the interlayer part is

$$j(0)=2J_1+2J_2,\qquad j(\pi)=-2J_1+2J_2 .$$

Subtract each from $j(\phi_0)$ and collect the terms over the common denominator $4J_2$:

$$j(\phi_0)-j(0)=-\frac{J_1^2+8J_1J_2+16J_2^2}{4J_2}=-\frac{(J_1+4J_2)^2}{4J_2},$$

$$j(\phi_0)-j(\pi)=-\frac{J_1^2-8J_1J_2+16J_2^2}{4J_2}=-\frac{(J_1-4J_2)^2}{4J_2}.$$

For $J_2<0$ and $|J_2|>|J_1|/4$ both differences are positive. The energy advantage per moment is half of each difference, because $e=-\tfrac12J(Q)$. The advantage over the ferromagnetic stack goes to zero as $J_1\to-4J_2$, where $\phi_0\to0$.

A third collinear pattern repeats the sequence up, up, down, down. Adjacent layers are parallel as often as antiparallel, so the $J_1$ terms sum to zero. Second neighbours are antiparallel throughout, so the interlayer energy per moment is $J_2$. This corresponds to $j=-2J_2$, which is below $j(\phi_0)$ by $-J_1^2/(4J_2)$. For $J_1\ne0$ the helix has the lower energy here too.

## 5. No arrangement of the layers does better

So far the helix has been compared with selected competitors. A rearrangement of the energy covers all of them at once. It holds for vectors $\mathbf v_n$ of any length, which will be needed at finite temperature.

Let $J_2<0$ and $|J_2|>|J_1|/4$. Put $\kappa=-J_2>0$ and $c_0=\cos\phi_0=\frac{J_1}{4\kappa}$. Consider the sum of squares

$$W=\sum_n\left|\mathbf v_{n-1}+\mathbf v_{n+1}-2c_0\mathbf v_n\right|^2 .$$

Expand each square. On the ring, sums that differ by a shift of the layer number are equal, so

$$W=(2+4c_0^2)\sum_n|\mathbf v_n|^2+2\sum_n\mathbf v_n\cdot\mathbf v_{n+2}-8c_0\sum_n\mathbf v_n\cdot\mathbf v_{n+1}.$$

Multiply by $\kappa/2$ and use $4\kappa c_0=J_1$. The last two sums then become the interlayer energy $E_{\rm inter}=-\sum_n(J_1\mathbf v_n\cdot\mathbf v_{n+1}+J_2\mathbf v_n\cdot\mathbf v_{n+2})$, and

$$E_{\rm inter}=\frac{\kappa}{2}\,W-\kappa(1+2c_0^2)\sum_n|\mathbf v_n|^2 .$$

The prefactor of the last sum is half the helix value found above:

$$\kappa(1+2c_0^2)=\kappa+\frac{J_1^2}{8\kappa}=\tfrac12\,j(\phi_0).$$

Since $W\ge0$, every arrangement obeys

$$E_{\rm inter}\ge-\tfrac12\,j(\phi_0)\sum_n|\mathbf v_n|^2 .$$

At zero temperature $\mathbf v_n=\mathbf s_n$ has unit length, and the right side is the energy of the helix with angle $\phi_0$. No arrangement lies below it. If $N\phi_0$ is not a whole number of turns, the bound still holds, and a ring with large enough $N$ has an allowed angle as close to $\phi_0$ as desired.

**When is the bound reached?** Equality requires every square in $W$ to vanish:

$$\mathbf s_{n+1}=2c_0\mathbf s_n-\mathbf s_{n-1}.$$

Each new vector lies in the plane of the two before it if these are not collinear. The unit length of $\mathbf s_{n+1}$ demands

$$1=4c_0^2-4c_0\,\mathbf s_n\cdot\mathbf s_{n-1}+1 .$$

For $c_0\ne0$ this gives $\mathbf s_n\cdot\mathbf s_{n-1}=c_0$, so adjacent layers enclose the angle $\phi_0$ and are not collinear. The recurrence then continues the rotation in the same plane and the same sense. For $J_1\neq0$ the ground state is thus the uniform helix, up to its handedness and a common rotation of all moments.

For $J_1=0$ the recurrence reads $\mathbf s_{n+1}=-\mathbf s_{n-1}$. Odd and even layers then form two separate alternating sequences, and the angle between the two is free.

## 6. Molecular-field theory at finite temperature

In molecular-field theory the moments fluctuate independently of one another. We assume that all moments of layer $n$ have the same thermal average $\mathbf m_n$, with length $m_n$ between 0 and 1, and that the couplings do not depend on temperature. Independence turns the average of each product $\mathbf s\cdot\mathbf s'$ into the product of averages. The mean energy is therefore $E$ with $\mathbf s_n$ replaced by $\mathbf m_n$.

For a given average, the entropy of one moment is largest for a probability density proportional to $\exp(x\,\hat{\mathbf m}\cdot\mathbf s)$, where $\hat{\mathbf m}$ is the direction of the average. The length of the average is the Langevin function,

$$m=L(x)=\coth x-\frac1x,$$

and the entropy is

$$S(m)=k_{\rm B}\left[\ln\frac{4\pi\sinh x}{x}-x\,m\right],\qquad \frac{dS}{dm}=-k_{\rm B}x .$$

It depends on the length of $\mathbf m_n$ but not on its direction. With $J_{\max}=J_0+j(\phi_0)$, the bound of Section 5 gives for the free energy

$$F\ge\sum_n f(m_n),\qquad f(m)=-\tfrac12J_{\max}m^2-T\,S(m).$$

A helix with angle $\phi_0$ and with $m_n$ equal to the value that minimises $f$ turns this inequality into an equality. It therefore minimises the free energy. Temperature changes the length $m$ but leaves the turn angle at $\phi_0$.

The ordering temperature follows from the slope

$$\frac{df}{dm}=-J_{\max}m+k_{\rm B}T\,x .$$

We need the relation between $x$ and $m$. Multiply $L(x)$ and $x/3$ by $x\sinh x$ and expand in powers of $x$:

$$x\cosh x-\sinh x=\sum_{k\ge1}\frac{2k\,x^{2k+1}}{(2k+1)!},\qquad \frac{x^2\sinh x}{3}=\sum_{k\ge1}\frac{2k(2k+1)}{3}\,\frac{x^{2k+1}}{(2k+1)!}.$$

The coefficients agree for $k=1$, and those of the second series are larger for $k\ge2$. Hence $L(x)<x/3$, or $x>3m$, for $x>0$, while $x/m\to3$ as $m\to0$.

- If $3k_{\rm B}T\ge J_{\max}$, the slope is positive for every $m>0$. The minimum is at $m=0$, and there is no order.
- If $3k_{\rm B}T<J_{\max}$, the slope is negative at small $m$. It becomes positive as $m\to1$, where $x\to\infty$. The minimum is at some $m>0$, and the stack is ordered.

The ordering temperature is therefore

$$T_{\rm N}=\frac{J_0+j(\phi_0)}{3k_{\rm B}} .$$

## 7. Numerical illustration: a model of the MnAu₂ kind

Take a model helimagnet of the MnAu₂ kind, in which each magnetic layer stands for one sheet of manganese moments. Its turn angle is assumed to be 51°. The coupling between adjacent layers is assumed to be $J_1=$ 10 meV and the in-layer sum $J_0=$ 30 meV. The results below belong to this model.

**Coupling ratio.** Solve the turn-angle formula for the ratio:

$$\frac{J_2}{J_1}=-\frac{1}{4\cos\phi_0}.$$

This gives $J_2/J_1=$ −0.397. Its magnitude exceeds one quarter, as the helix requires. The angle fixes the ratio alone, since a common positive factor in $J_1$ and $J_2$ cancels. With the assumed $J_1$, the second coupling is $J_2=$ −3.97 meV.

**Interlayer part and energy.** The formulas for $j$ derived above give the following values. The last column is the energy per moment above the helix, which is half the difference in $j$.

| Arrangement | $j$ (meV) | Energy above helix (meV) |
|---|---|---|
| Helix | 14.2 | 0 |
| Ferromagnetic | 12.1 | 1.09 |
| Up, up, down, down | 7.95 | 3.15 |
| Alternating | −27.9 | 21.1 |

The helix has the largest $j$ and the lowest energy of the four.

**Period.** One full turn takes $2\pi/\phi_0=$ 7.06 layer spacings. A ring with an assumed number of 120 layers holds 17 complete turns, so the helix fits the closed stack of Section 1.

**Ordering temperature.** The molecular-field formula gives $T_{\rm N}=$ 171 K for the model. Below this temperature its layers order in a helix, and the turn angle stays at 51° while the length of the average moment changes.